Two electrons on a ring: the assumption of zero thickness

Two electrons move on a ring of radius R at angles θ₁ and θ₂, in a medium of relative permittivity εᵣ. We use effective atomic units, in which ħ, the effective mass and e²/(4πε₀εᵣ) equal 1. A flux φ, in units of h/e, threads the ring. The magnetic field vanishes on the ring itself and does not act on the spins. The sign of φ is defined by the Hamiltonian

H = [(−i∂/∂θ₁ − φ)² + (−i∂/∂θ₂ − φ)²]/(2R²) + V(u),

where u = 2R|sin(s/(2R))| is the chord between the electrons and s = R(θ₁ − θ₂). Writing Ψ = exp[iJ(θ₁ + θ₂)/2] ψ(s), with integer total angular momentum J, gives

E_tot = (J − 2φ)²/(4R²) + E,   −ψ″ + Vψ = Eψ.   (1)

Primes denote d/ds. The flux shifts the centre-of-mass term and is absent from the relative equation.

For a ring of zero thickness V = 1/u, and on 0 < s < πR the relative equation becomes

−[1 − u²/(4R²)] d²ψ/du² + [u/(4R²)] dψ/du + ψ/u = Eψ.

If ψ is u times a polynomial of degree n, the highest power requires ER² = (n + 1)²/4, and the lower powers fix the polynomial and the admissible radii. For n = 1,

ψ₀ = u(1 + u/2),   R = √(3/2),   E₀ = 2/3.

This function has no node between contacts, so it is the lowest relative state. We keep this radius throughout.

Where the assumption enters

Zero thickness lets V = 1/u hold down to contact. The Coulomb energy ∫|ψ|²/u ds then diverges unless ψ(0) = 0, which is the origin of the factor u.

Single-valuedness of Ψ requires ψ(s + 2πR) = (−1)ᴶψ(s). For a state symmetric about s = πR, as ψ₀ is, it follows that ψ(−s) = (−1)ᴶψ(s). Exchange reverses s, so even J belongs to the spin singlet and odd J to the triplet. The node imposes the same boundary condition on both, and they share the relative energy E₀. By (1), the J = 1 triplet lies 1/(4R²) above the J = 0 singlet at zero flux, and the two cross at φ = 1/4.

The first correction

We represent a finite thickness by the model interaction V = 1/√(u² + d²), with d ≪ 1. The separation (1) still holds, but V is now finite at contact. The triplet obeys ψ(0) = 0, the singlet obeys ψ′(0) = 0, and both obey ψ′(πR) = 0. Define

N = ∫₀^(πR) ψ₀² ds = 2πR³ + 32R⁴/3 + 3πR⁵/2 = 48.5,

w(s) = (1/N) ∫ₛ^(πR) ψ₀² ds.

The triplet keeps its node, and first-order perturbation theory applies. For d ≪ s ≪ 1 we have V − 1/u ≈ −d²/(2s³) and ψ₀ ≈ s, so its energy shifts by −[d²/(2N)] ln(1/d) + O(d²).

The singlet χ, of energy E₀ − Δ, acquires a value A at contact. Close to contact χ ≈ A and χ″ ≈ A/√(s² + d²). One integration gives

χ′ ≈ A arsinh(s/d) ≈ A ln(2s/d),   (2)

where the last form holds for s ≫ d with s ln(s/d) ≪ 1.

For s ≫ d we set V = 1/u and χ = ψ₀g. Equation (1) becomes

(ψ₀²g′)′ = Δψ₀²g,   g′(πR) = 0,   (3)

and we normalise by ∫₀^(πR) ψ₀²g ds = N. Towards contact g ≈ A/s, so ψ₀²g′ tends to −A. Integrating (3) over the whole interval therefore gives A = NΔ.

To first order in A we may put g = 1 on the right of (3), which yields g′ = −Aw/ψ₀². Since ψ₀² = −Nw′, integrating the normalisation condition by parts gives, for small s,

g(s) ≈ 1 + A ∫ₛ^(πR) (w/ψ₀)² ds.

The integrand is 1/s² − 1/s + O(1), so the integral approaches 1/s + ln s + κ. Quadrature gives the constant κ = −0.167. Multiplying g by ψ₀ ≈ s + s²/2 and differentiating,

χ′ ≈ 1 + A(ln s + κ + 3/2).   (4)

The terms in ln s agree between (2) and (4). Equating the constants gives A ln(d₀/d) = 1, and hence

Δ = 1/[N ln(d₀/d)],   d₀ = 2 exp(−κ − 3/2) = 0.528.   (5)

The premises are d ≪ 1 and first order in A = 1/ln(d₀/d). As d → 0 the triplet shift vanishes faster than Δ, so (5) is the leading splitting of the two relative energies.

Size in the threaded ring

The zero-flux gap grows to 1/(4R²) + Δ. The levels cross where (2φ)²/(4R²) − Δ = (1 − 2φ)²/(4R²), that is, at

φ_c = 1/4 + R²Δ.

Gap and crossing flux thus both increase by the fraction 4R²Δ.

Take a model semiconductor ring with an assumed effective mass of 0.04 electron masses and an assumed εᵣ = 15. The units of length and energy are 19.8 nm and 4.84 meV, so R = 24.3 nm and the uncorrected gap is 0.806 meV.

For an assumed d = 1 nm, (5) gives Δ = 0.0424 meV; a finite-difference solution of (1) with the two boundary conditions gives a splitting of 0.0418 meV. By (5) the crossing moves to φ_c = 0.263, an increase of 5.3%. For an assumed d = 0.1 nm, (5) gives 0.0214 meV, finite differences give 0.0214 meV, and φ_c = 0.257. This tenfold reduction of d about halves the correction.

At zero thickness the lower envelope of the parabolas E_tot(φ) has period 1/2, because raising J by 1 and φ by 1/2 leaves (1) unchanged. Finite thickness lowers the even-J parabolas by Δ relative to the odd ones. The period becomes 1, and each singlet interval of the envelope widens from 1/2 to 2φ_c, which is 0.526 flux quanta for d = 1 nm.